# Why the C/Si ratio moves nitrogen and aluminium oppositely in SiC

**Question.** In the chemical vapour deposition of silicon carbide, more carbon in the feed lowers the nitrogen content of the layer and can raise its aluminium content. Why do the two dopants respond in opposite directions, how large are the slopes, and why "can" for aluminium?

**Answer.**

### The mechanism: each dopant competes with one host atom

Nitrogen sits mainly on the carbon sublattice of SiC and aluminium mainly on the silicon sublattice. A nitrogen atom therefore enters by displacing carbon, and an aluminium atom by displacing silicon.

Let $a$ be the carbon activity at the growing surface, equal to 1 for graphite, and $a_{\rm Si}$ the silicon activity, equal to 1 for liquid silicon. Assume that dopants exchange with the surface fast enough to be in equilibrium with it, and that they are dilute and neutral. For

$$\mathrm{N(gas)+C_C\rightleftharpoons N_C+C},$$

the free-energy change vanishes:

$$\Delta g_{\rm N}+kT\ln\frac{x_{\rm N}\,a}{(1-x_{\rm N})\,p_{\rm N}}=0 .$$

Here $x_{\rm N}$ is the fraction of carbon sites holding nitrogen and $p_{\rm N}$ is the pressure at the surface of a carrier with one nitrogen atom and no carbon. With $x_{\rm N}\ll1$, and with the constants collected in $q$,

$$x_{\rm N}=\frac{q\,p_{\rm N}}{a}.$$

If N$_2$ is the source, $p_{\rm N}$ is proportional to the square root of its pressure, which does not alter the dependence on $a$. The same argument for $\mathrm{Al(gas)+Si_{Si}\rightleftharpoons Al_{Si}+Si}$ gives

$$x_{\rm Al}=\frac{\kappa\,p_{\rm Al}}{P_{\rm Si}},$$

where $P_{\rm Si}$ is the silicon pressure at the surface and $\kappa$ is dimensionless.

So far aluminium knows nothing about carbon. The link is the crystal itself. If the surface is close to equilibrium with SiC, the chemical potentials of carbon and silicon add up to the free energy of one SiC unit:

$$kT\ln a+kT\ln a_{\rm Si}=\Delta G_f ,\qquad a\,a_{\rm Si}=K=e^{\Delta G_f/kT}.$$

$\Delta G_f$ is the free energy of formation from graphite and liquid silicon. Raising the carbon activity must lower the silicon activity. With $P_{\rm Si}=P_{\rm Si,sat}\,a_{\rm Si}$, it follows that $P_{\rm Si}=P_{\rm Si,sat}K/a$, and at fixed dopant pressures

$$[\mathrm N]\propto \frac1a,\qquad [\mathrm{Al}]\propto a .$$

Carbon crowds nitrogen out of carbon sites, and the accompanying shortage of silicon opens silicon sites to aluminium.

### Is the sublattice really what sets the sign?

Let an impurity X occupy both sublattices. Its total content is the sum of two exchange terms,

$$x=x_C+x_S,\qquad x_C\propto\frac1a,\qquad x_S\propto\frac1{a_{\rm Si}}\propto a .$$

Since $dx_C/d\ln a=-x_C$ and $dx_S/d\ln a=+x_S$,

$$\frac{d\ln x}{d\ln a}=\frac{x_S-x_C}{x_S+x_C}=f_{\rm Si}-f_{\rm C},$$

where $f_{\rm Si}$ and $f_{\rm C}$ are the fractions of the impurity on each sublattice. The slope lies between $-1$ and $+1$ and measures how the impurity is divided between the sublattices at the given $a$. For an impurity that uses both, this division shifts towards silicon sites as $a$ rises, so even the sign of the slope can change.

This was tested by minimising the total free energy of a closed box holding an ideal gas and a crystal, with equal amounts of Si and C and $10^{-4}$ as much impurity. The exchange laws were not imposed. The carbon amount was then varied by ±0.5%. Because the impurity pressure is not fixed in a closed box, the slope was taken for the impurity content divided by the impurity pressure. With a penalty of $5kT$ for the silicon site, the slope against $\ln a$ was $-0.987$. With the same penalty moved to the carbon site, it was $+0.987$. With a penalty of only $0.7kT$ for the silicon site, it was $-0.336$. Each agrees with the site-fraction difference found in the same box. In this box, with equal amounts of silicon and carbon, exchanging the two site energies reverses the sign.

### From surface activity to the feed ratio

A grower sets the feed ratio $R$ of carbon to silicon atoms, not $a$. Hold the silicon feed pressure $P_0$, the dopant feed, the temperature and the hydrogen pressure fixed, and vary the carbon feed. Carbon and silicon cross a gas film with transport coefficients $h_{\rm C}$ and $h_{\rm Si}$; let $\eta=h_{\rm C}/h_{\rm Si}$. The crystal takes equal numbers of both atoms, so

$$\eta\,(RP_0-P_{\rm C})=P_0-P_{\rm Si}.$$

$P_{\rm C}$ counts carbon atoms at the surface. Methane has one carbon atom, so its equilibrium pressure is proportional to $a$; acetylene has two, so its pressure is proportional to $a^2$:

$$P_{\rm C}=A_1a+A_2a^2 .$$

Collecting surface terms on the left,

$$\eta\,(A_1a+A_2a^2)-\frac{P_{\rm Si,sat}K}{a}=P_0(\eta R-1).$$

The left side rises steadily from $-\infty$ to $+\infty$ as $a$ goes from 0 to $\infty$. There is therefore one solution, and it rises with $R$. To find how fast, differentiate with respect to $\ln R$. The silicon term contributes $+P_{\rm Si}$, because $dP_{\rm Si}/d\ln a=-P_{\rm Si}$:

$$\left[\eta\,(A_1a+2A_2a^2)+P_{\rm Si}\right]\frac{d\ln a}{d\ln R}=\eta RP_0 .$$

Hence

$$D\equiv\frac{d\ln a}{d\ln R}=\frac{\eta RP_0}{\eta\,(A_1a+2A_2a^2)+P_{\rm Si}}>0,$$

$$\frac{d\ln[\mathrm N]}{d\ln R}=-D,\qquad \frac{d\ln[\mathrm{Al}]}{d\ln R}=+D .$$

These slopes hold while the crystal removes little of the dopant supply, so that the dopant pressure at the surface stays fixed. They are opposite and equal in size, but they are $\mp1$ against $a$, not against $R$. If the feed pressures are well above the equilibrium pressures at the surface, the crystal consumes most of both elements near $\eta R=1$. The surface is left with small remainders, and a small change of feed changes these remainders by a large factor. That is why $D$ can greatly exceed 1.

Well into the carbon-rich range, $P_{\rm Si}\ll P_0$ and $\eta P_{\rm C}\approx P_0(\eta R-1)$, so

$$D\approx\frac{\eta R}{m(\eta R-1)},\qquad m=\frac{d\ln P_{\rm C}}{d\ln a},$$

with $m$ between 1 (methane) and 2 (acetylene). The response weakens as surplus carbon accumulates.

There is also a limit to the total effect. Graphite can form once $a$ exceeds 1, and liquid silicon once $a_{\rm Si}$ exceeds 1, that is, once $a<K$. At fixed dopant pressures, either dopant can therefore change by at most a factor $1/K$ across the range free of both phases.

### Why aluminium "can" rise, while nitrogen falls

The dopant pressure at the surface need not equal its feed value $p_0$, because the crystal removes dopant from the gas. Let $\rho$ be the transport coefficient of the dopant divided by that of silicon. The dopant fraction in the crystal is the ratio of the two arriving fluxes:

$$x_{\rm Al}=\frac{\rho\,(p_0-p_{\rm Al})}{P_0-P_{\rm Si}} .$$

Insert $p_{\rm Al}=x_{\rm Al}P_{\rm Si}/\kappa$ and gather the terms in $x_{\rm Al}$:

$$\rho p_0=x_{\rm Al}\left[P_0-P_{\rm Si}+\frac{\rho P_{\rm Si}}{\kappa}\right],$$

$$x_{\rm Al}=\frac{\rho\kappa p_0}{\kappa P_0+(\rho-\kappa)P_{\rm Si}} .$$

More carbon lowers $P_{\rm Si}$. The denominator then falls, and aluminium rises, if and only if $\kappa<\rho$. If $\kappa=\rho$, aluminium does not respond. If $\kappa>\rho$, it falls: the crystal already captures a larger share of the aluminium supply than of the silicon supply, so more carbon raises the silicon capture by the larger factor and dilutes the aluminium. This threshold is for neutral aluminium; if it is ionised, the effective $\kappa$ falls in inverse proportion to the hole density, so heavy doping moves the layer towards the rising case. No value of $\kappa$ for real aluminium is derived here. Aluminium is far more volatile than silicon at growth temperature, and $\kappa$ is probably well below $\rho$. The case $\kappa>\rho$ therefore shows how the rise can fail within the model; it is not established as the reason in real layers.

For nitrogen from a one-nitrogen carrier, insert $p_{\rm N}=ax_{\rm N}/q$ in the corresponding flux balance, $\rho(p_0-p_{\rm N})=x_{\rm N}(P_0-P_{\rm Si})$. This gives

$$x_{\rm N}=\frac{q\,p_0}{a+q(P_0-P_{\rm Si})/\rho}.$$

Both terms in the denominator rise with $R$. Competition and dilution work together, so nitrogen falls for any $q$ in this model.

Integrating the growth and exchange rates in time to a steady state tested both formulas, for $\eta=0.9$ and $\rho=0.8$, between $R=0.9$ and 1.5. Aluminium rose by a factor 6.8 for $\kappa=0.001$ but changed by a factor 0.865 for $\kappa=3$. Nitrogen changed by factors 0.14 and 0.35 for $q=0.01$ and $5\ \mathrm{Torr^{-1}}$. The largest relative difference from the formulas was about $10^{-5}$.

### The number

Take rough parameters in the regime of hot-wall growth of 4H-SiC: $T=1870$ K, $kT=0.1611$ eV, $\Delta G_f=-0.55$ eV, $P_0=20$ mTorr, $P_{\rm Si,sat}=5$ mTorr, $A_1=8$ mTorr, $A_2=80$ mTorr and $\eta=1$. The values of $A_1$ and $A_2$ correspond roughly to 100 Torr of hydrogen; $A_1$ scales as the square of the hydrogen pressure and $A_2$ linearly. $P_{\rm Si,sat}$ counts atomic silicon only; SiH in that hydrogen would add some tens of per cent. Then

$$K=e^{-0.55/0.1611}=0.033,\qquad 1/K\approx30 .$$

The surface stays free of liquid silicon and graphite for $R$ between about 0.77 and 5.4. This window says nothing about the gas above it: the silicon feed pressure is four times the saturation pressure, so silicon droplets could form in the hot gas and remove part of the supply. The feed gas is also supersaturated with SiC, so SiC particles could do the same. The model leaves this out. At $R=1$ the balance gives $a=0.101$ and $P_{\rm Si}=1.63$ mTorr. The methane and acetylene terms are about 0.81 and 0.82 mTorr, so

$$D=\frac{20}{0.81+2(0.82)+1.63}\approx4.9 .$$

Nitrogen and aluminium are grown in separate runs, each with its feed adjusted to give $5\times10^{15}\ \mathrm{cm^{-3}}$ at $R=1$ and then held fixed. Densities below are in $10^{15}\ \mathrm{cm^{-3}}$.

| $R$ | $a$ | $D$ | [N] | [Al] |
|---|---|---|---|---|
| 0.8 | 0.037 | 3.2 | 13.5 | 1.8 |
| 1.0 | 0.101 | 4.9 | 5.0 | 5.0 |
| 1.2 | 0.201 | 2.7 | 2.5 | 9.9 |
| 1.5 | 0.316 | 1.6 | 1.6 | 15.6 |
| 2.0 | 0.457 | 1.1 | 1.1 | 22.6 |

From $R=0.8$ to 2.0, nitrogen falls and aluminium rises by the same factor, $0.457/0.0373\approx12$. The mean slope has magnitude $\ln12.24/\ln2.5=2.7$, but the table shows that no single power law describes the range. If both dopants were present and remained dilute and independent, [Al]/[N] would scale as $a^2$ and grow by a factor of about 150. This estimate leaves out dopant charge, which couples the two through the Fermi level and weakens the response: with both dopants fully ionised, equal to $5\times10^{15}\ \mathrm{cm^{-3}}$ at $R=1$, and with the intrinsic density used below, the factor is about 100.

### What the neglected effects do to this number

**Dopant charge.** An ionised donor adds an electron to the crystal. If the bulk Fermi level at growth temperature governs incorporation, the nitrogen law becomes $Nn\propto1/a$, where $N=[\mathrm N]$ and $n$ is the electron density. Neutrality with $np=n_i^2$, where $p$ is the hole density, gives $n=(N+S)/2$ with $S=\sqrt{N^2+4n_i^2}$. Then $dn/dN=(1+N/S)/2=n/S$, so $d\ln n/d\ln N=N/S$ and

$$\frac{d\ln N}{d\ln a}=-\frac{1}{1+N/\sqrt{N^2+4n_i^2}} .$$

Aluminium obeys the same law with holes and a positive sign. Rough band parameters (gap 2.7 eV) give $n_i\approx8\times10^{16}\ \mathrm{cm^{-3}}$ at 1870 K; a gap near 2.5 eV with a heavier hole mass would give up to about $3\times10^{17}\ \mathrm{cm^{-3}}$ and a smaller correction. The factor of 12 becomes about 11 for either dopant. At $10^{18}\ \mathrm{cm^{-3}}$, however, the slope against $\ln a$ has magnitude 0.50 for full ionisation and this $n_i$, and 0.51 to 0.55 with partial ionisation and the range of $n_i$ above: the response is roughly halved. A Fermi level pinned at the surface would remove this correction.

**Depletion.** With a chosen $\kappa=0.001$ and $\rho=1$, the crystal captures about 5% of the aluminium supply at $R=2$, and the aluminium factor becomes 11.65. For 1 mTorr of N$_2$, the crystal takes only about two millionths of the nitrogen supply at $R=0.8$, where its nitrogen content is highest in this range. Reactions in the gas are left out. If HCN forms there and stays in equilibrium with N$_2$ and the surface, it lowers the N$_2$ pressure as carbon is added and makes nitrogen fall more steeply. This shift is not small: a rough estimate for 1 mTorr of N$_2$ in 100 Torr of hydrogen, with equal transport coefficients, gives a nitrogen factor of 16 to 18 in place of 12, and more for a smaller N$_2$ feed. The equal and opposite slopes and the bound $1/K$ refer to a fixed N$_2$ pressure at the surface, not to a fixed feed.

**Departure from equilibrium.** Growth needs some supersaturation. Let $a\,a_{\rm Si}=K(1+\sigma g)$, where $g$ is the captured fraction of the silicon supply and $\sigma=0.2$ is a trial value. The nitrogen and aluminium factors become 10.8 and 10.4. They differ because $a$ and $1/a_{\rm Si}$ are no longer strictly proportional.

**Formation energy.** Changing $\Delta G_f$ to $-0.50$ or $-0.60$ eV gives factors of 9.4 or 16. The factor is at least as sensitive to the other rough inputs: halving $P_0$ gives about 5, $\eta=1.2$ about 6, and halving the hydrogen pressure about 17. The factor of 12 illustrates the model for one parameter set and is not a prediction.

### Beside a real reactor

The temperature and the growth rate of 4 to 5 µm/h, which follows from a chosen full-capture rate of 5 µm/h, belong to ordinary hot-wall growth. The nitrogen densities suit lightly doped drift layers. The aluminium densities are low for many p-type layers, where the charge correction can be large. The feed $R=0.8$ lies close to the model's liquid-silicon limit and leaves little margin. Real layers grow by the motion of atomic steps, and incorporation depends on the crystal face. If a dopant is buried before it can exchange, the equilibrium law fails; the trial supersaturation does not bound that error. Within this model, raising $R$ increases aluminium and lowers nitrogen when exchange is fast, $\kappa<\rho$, and the surface remains clear of graphite and liquid silicon. Whether a real layer follows must be measured for the crystal face and growth conditions in use. The numerical output gives the remaining intermediate values.

## Table of computed values

```
Site test: slope against ln(a); site-fraction difference
  C-site impurity: -0.9866; -0.9866
  Si-site impurity: 0.9866; 0.9866
  mixed-site impurity: -0.3361; -0.3362
Rate test: eta=0.9, rho=0.8, R 0.9 to 1.5
  kappa=0.001: Al x 6.8450, N x 0.1416
  kappa=3: Al x 0.8650, N x 0.3453
  largest relative difference: 1.2e-05
Temperature: 1870 K; kT: 0.1611 eV
SiC formation free energy: -0.55 eV
K: 0.03294; maximum span 1/K: 30.36
Si feed: 20.0 mTorr; Si saturation: 5.0 mTorr
CH4 saturation: 8.0 mTorr C atoms
C2H2 saturation: 80.0 mTorr C atoms
Phase window in R: 0.768 to 5.392
R; a; P_Si mTorr; P_C mTorr; growth um/h; D
  0.8; 0.0373; 4.410; 0.410; 3.90; 3.244
  0.9; 0.0596; 2.762; 0.762; 4.31; 4.727
  1.0; 0.1012; 1.628; 1.628; 4.59; 4.908
  1.2; 0.2005; 0.821; 4.821; 4.79; 2.709
  1.5; 0.3161; 0.521; 10.521; 4.87; 1.576
  2.0; 0.4570; 0.360; 20.360; 4.91; 1.069
R; [N] cm^-3; [Al] cm^-3 (separate runs)
  0.8; 1.354e+16; 1.846e+15
  0.9; 8.482e+15; 2.948e+15
  1.0; 5.000e+15; 5.000e+15
  1.2; 2.522e+15; 9.911e+15
  1.5; 1.600e+15; 1.562e+16
  2.0; 1.107e+15; 2.259e+16
R 0.8 to 2.0: N falls and Al rises by factor 12.24
Mean slope magnitude: 2.733
Rough gap: 2.7 eV; masses: 0.39 (3 valleys), 1.0 m_e
Intrinsic density at growth: 7.68e+16 cm^-3
With charge: N factor 11.34, Al factor 10.85
Charge slope at 5e15 cm^-3: 0.968
Charge slope at 1e18 cm^-3: 0.503
Al exchange constant kappa: 0.001; rho: 1
Al feed: 0.17 uTorr; captured at R=2: 5.17 %
With Al depletion: Al factor 11.65
N2 feed: 1.0 mTorr; N captured at R=0.8: 2.2e-06
Supersaturation at full capture: 0.20
With supersaturation: N factor 10.79, Al factor 10.42
With formation energy -0.50 eV: factor 9.36
With formation energy -0.60 eV: factor 16.19
```
